# Why the Anderson chain's band-centre localisation length is 105, not 96: test program

```python
"""Band-centre localisation length of the weakly disordered Anderson chain.

Chain: t(psi[n+1] + psi[n-1]) + eps[n] psi[n] = E psi[n], eps uniform, width W.
Claim: for W -> 0 at E = 0 the amplitude localisation length (in sites) is
  xi = 1/gamma = 6 Gamma(1/4)^4 / pi^2 * t^2/W^2  (about 105 t^2/W^2),
while a uniform phase gives 96 t^2/W^2. gamma: mean growth of ln R per site.
s2 = W^2/(12 t^2): site-energy variance over t^2.
theta: phase, with psi[n] = R cos(theta), psi[n-1] = R sin(theta).
In the functions below all energies are in units of t.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import gamma as gamma_function, ellipk, ellipe

rng = np.random.default_rng(12345)


def box_nodes(width, count=40):
    """Quadrature nodes and weights for a uniform distribution."""
    x, w = np.polynomial.legendre.leggauss(count)
    return 0.5 * width * x, 0.5 * w


def phase_operator(energy, sites, weights, harmonics=40, points=400):
    """Stationary phase density of the exact one-site map, and gamma.

    The density is relative to a uniform one (its mean is 1).
    """
    theta = np.pi * np.arange(points) / points
    order = np.arange(-harmonics, harmonics + 1)
    image = np.zeros((order.size, points), dtype=complex)
    growth = np.zeros(points)
    for site, weight in zip(sites, weights):
        following = (energy - site) * np.cos(theta) - np.sin(theta)
        present = np.cos(theta)
        new_theta = np.arctan2(present, following)
        image += weight * np.exp(-2j * np.outer(order, new_theta))
        growth += weight * 0.5 * np.log(following**2 + present**2)
    basis = np.exp(2j * np.outer(theta, order))
    system = image @ basis / points - np.eye(order.size)
    system[harmonics] = 0.0
    system[harmonics, harmonics] = 1.0
    right = np.zeros(order.size, dtype=complex)
    right[harmonics] = 1.0
    density = np.real(basis @ np.linalg.solve(system, right))
    return np.mean(growth * density), theta, density, growth


def window_cos4(y, harmonics=20):
    """Weak-disorder mean of cos(4 theta) at energy E = y s2 t."""
    size = 2 * harmonics + 1
    matrix = np.zeros((size, size), dtype=complex)
    right = np.zeros(size, dtype=complex)
    for row in range(size):
        m = row - harmonics
        if m == 0:
            matrix[row, row] = 1.0
            right[row] = 1.0
            continue
        matrix[row, row] = y + 1.5j * m
        if row > 0:
            matrix[row, row - 1] = 1 / 8j + 0.25j * m
        if row < size - 1:
            matrix[row, row + 1] = -1 / 8j + 0.25j * m
    return np.linalg.solve(matrix, right)[harmonics + 1].real


def direct_chain(width, hop_rms=0.0, chains=20000, steps=4000, burn=300):
    """Growth rate and mean cos(4 theta) at E = 0 by plain recursion."""
    before = rng.standard_normal(chains)
    now = rng.standard_normal(chains)
    old_hop = np.ones(chains)
    samples = []
    start = None
    for step in range(steps):
        site = width * (rng.random(chains) - 0.5)
        if hop_rms > 0:
            hop = 1 + hop_rms * np.sqrt(12) * (rng.random(chains) - 0.5)
            following = (-site * now - old_hop * before) / hop
            old_hop = hop
        else:
            following = -site * now - before
        before, now = now, following
        if step == burn - 1:
            start = 0.5 * np.log(now**2 + before**2)
        if step >= burn and step % 51 == 0:
            samples.append(np.mean(np.cos(4 * np.arctan2(before, now))))
    end = 0.5 * np.log(now**2 + before**2)
    return np.mean(end - start) / (steps - burn), np.mean(samples)


def two_leg_ladder(width, chains=4000, steps=4000, burn=400, interval=20):
    """Smaller positive growth rate of two chains coupled by hopping t."""
    now = rng.standard_normal((2, 2, chains))
    before = rng.standard_normal((2, 2, chains))
    total = 0.0
    for step in range(1, steps + 1):
        site = width * (rng.random((2, chains)) - 0.5)
        now, before = -site * now - now[:, ::-1] - before, now
        if step % interval == 0:
            state = np.concatenate((now, before), axis=1)
            state[0] /= np.sqrt(np.sum(state[0]**2, axis=0))
            state[1] -= state[0] * np.sum(state[0] * state[1], axis=0)
            norm = np.sqrt(np.sum(state[1]**2, axis=0))
            state[1] /= norm
            if step > burn:
                total += np.mean(np.log(norm))
            now, before = state[:, :2].copy(), state[:, 2:].copy()
    return total / (steps - burn)


# Closed form against quadrature of the stationary density
quarter = gamma_function(0.25)
rate_per_variance = 2 * np.pi**2 / quarter**4
coefficient = 12 / rate_per_variance
norm_integral = quad(lambda u: 1 / np.sqrt(3 + np.cos(u)), 0, 2 * np.pi)[0]
cos_integral = quad(lambda u: np.cos(u) / np.sqrt(3 + np.cos(u)),
                    0, 2 * np.pi)[0]
cos4_limit = cos_integral / norm_integral
assert abs((1 + cos4_limit) / 8 - rate_per_variance) < 1e-9
K, L = ellipk(0.5), ellipe(0.5)
assert abs(4 * L / K - 2 - (1 + cos4_limit)) < 1e-9
assert abs(2 * L * K - K**2 - np.pi / 2) < 1e-12
assert abs(K - quarter**2 / (4 * np.sqrt(np.pi))) < 1e-12

# Two-site drift and mean-square step of the phase from the exact map
small = 0.05
nodes, weights = box_nodes(small, 12)
angles = np.linspace(0.03, 3.1, 60)
drift, spread = np.zeros(60), np.zeros(60)
for x1, w1 in zip(nodes, weights):
    middle = np.arctan2(np.cos(angles), -np.sin(angles) - x1 * np.cos(angles))
    for x2, w2 in zip(nodes, weights):
        last = np.arctan2(np.cos(middle),
                          -np.sin(middle) - x2 * np.cos(middle))
        shift = np.angle(np.exp(1j * (last - angles - np.pi)))
        drift += w1 * w2 * shift
        spread += w1 * w2 * shift**2
small_s2 = small**2 / 12
assert np.max(abs(drift / small_s2 + np.sin(4 * angles) / 4)) < 3e-3
assert np.max(abs(spread / small_s2 - (3 + np.cos(4 * angles)) / 4)) < 3e-3

# Weak-disorder limit from the exact phase map
widths = [1.0, 0.5, 0.2, 0.1]
scaled = []
for width in widths:
    rate, theta, density, growth = phase_operator(0.0, *box_nodes(width))
    scaled.append(width**2 / rate)
extrapolated = (4 * scaled[3] - scaled[2]) / 3
assert abs(extrapolated - coefficient) < 0.03
uniform_coefficient = widths[-1]**2 / np.mean(growth)
assert abs(uniform_coefficient - 96) < 0.1
predicted = 1 / np.sqrt(3 + np.cos(4 * theta))
predicted /= predicted.mean()
assert np.max(abs(density - predicted)) < 0.01
cos2_weak = np.mean(np.cos(2 * theta) * density)
cos4_weak = np.mean(np.cos(4 * theta) * density)
assert abs(cos2_weak) < 0.002 and abs(cos4_weak - cos4_limit) < 0.002
density_ratio = density.max() / density.min()

# If every |eps| is much less than t, only the variance matters: two values
binary_rms = 0.05
binary_rate = phase_operator(0.0, [-binary_rms, binary_rms], [0.5, 0.5])[0]
binary_coefficient = 12 * binary_rms**2 / binary_rate
assert abs(binary_coefficient / coefficient - 1) < 0.005

# Away from the centre, but well inside the band, the standard formula holds
away = []
for energy in (0.7, 1.0):
    rate = phase_operator(energy, *box_nodes(0.2))[0]
    standard = 24 * (4 - energy**2)
    away.append((energy, 0.2**2 / rate, standard))
    assert abs(0.2**2 / rate / standard - 1) < 0.01

# Energy window around the centre
weak_s2 = 0.1**2 / 12
window_rows = []
for y in (0.75, 1.5, 3.0, 6.0):
    rate = phase_operator(y * weak_s2, *box_nodes(0.1))[0]
    from_map = 8 * rate / weak_s2 - 1
    window_rows.append((y, from_map, window_cos4(y)))
    assert abs(from_map - window_cos4(y)) < 0.002
    assert abs(window_cos4(y) + (3 / 16) / (y**2 + 9 / 4)) < 0.004
assert abs(window_cos4(0.0) - cos4_limit) < 1e-9
half_y = brentq(lambda y: window_cos4(y) - 0.5 * cos4_limit, 0.5, 4.0)

# Worked example: one chain of metal sites in an amorphous HfO2 film
hop_eV, width_eV, spacing_nm = 0.5, 0.5, 0.35
film_nm, field_MV_cm, temperature_K, hop_rms = 5.0, 1.0, 300.0, 0.10
ratio = width_eV / hop_eV
s2 = ratio**2 / 12
xi_standard = 96 / ratio**2 * spacing_nm
xi_centre = coefficient / ratio**2 * spacing_nm
rate_map, theta, density, growth = phase_operator(0.0, *box_nodes(ratio))
rate_coarse = phase_operator(0.0, *box_nodes(ratio), harmonics=30)[0]
assert abs(rate_coarse / rate_map - 1) < 1e-5
cos4_map = np.mean(np.cos(4 * theta) * density)
xi_map = spacing_nm / rate_map
rate_chain, cos4_chain = direct_chain(ratio)
xi_chain = spacing_nm / rate_chain
assert abs(rate_chain / rate_map - 1) < 0.01
assert abs(cos4_chain - cos4_map) < 0.005

# Sizes of neglected effects
xi_hop = spacing_nm / direct_chain(ratio, hop_rms)[0]
xi_ladder = spacing_nm / two_leg_ladder(ratio)
thermal_eV = constants.k * temperature_K / constants.e
half_window_eV = half_y * s2 * hop_eV
energies = np.linspace(-15, 15, 301) * thermal_eV
thermal_weight = 1 / np.cosh(energies / (2 * thermal_eV))**2
thermal_weight /= thermal_weight.sum()
cos4_thermal = sum(w * window_cos4(e / (s2 * hop_eV))
                   for e, w in zip(energies, thermal_weight))
surviving = cos4_thermal / cos4_limit
step_eV = field_MV_cm * 1e8 * spacing_nm * 1e-9
sites_to_leave = half_window_eV / step_eV
nm_to_edge = 2 * hop_eV / step_eV * spacing_nm
occupation = np.exp(-2 * hop_eV / thermal_eV)

print("GENERAL RESULTS (coefficient = xi W^2/t^2, xi in sites)")
print(f"closed-form coefficient: {coefficient:.3f}")
print(f"uniform-phase coefficient, map at W/t=0.1: {uniform_coefficient:.3f}")
print(f"closed form over 96: {coefficient / 96:.4f}")
print(f"gamma/s2, closed form: {rate_per_variance:.5f}")
print(f"gamma/s2, uniform phase: {1 / 8:.5f}")
print(f"K(1/2), E(1/2): {K:.5f}, {L:.5f}")
print(f"mean cos(4 theta), weak limit: {cos4_limit:.5f}")
print(f"mean cos(4 theta), map at W/t=0.1: {cos4_weak:.5f}")
print(f"mean cos(2 theta), map at W/t=0.1: {cos2_weak:.5f}")
print(f"density maximum/minimum, map at W/t=0.1: {density_ratio:.4f}")
for width, value in zip(widths, scaled):
    print(f"coefficient from map at W/t={width:.1f}: {value:.3f}")
print(f"coefficient extrapolated to W=0: {extrapolated:.3f}")
print(f"coefficient, two-valued disorder: {binary_coefficient:.3f}")
for energy, value, standard in away:
    print(f"E/t={energy:.1f}, W/t=0.2: map {value:.2f}, "
          f"standard {standard:.2f}")
for y, from_map, theory in window_rows:
    print(f"E/(s2 t)={y:.2f}: mean cos(4 theta) map {from_map:.5f}, "
          f"recursion {theory:.5f}")
print(f"half-width of window, E/(s2 t): {half_y:.3f}")
print("EXAMPLE (rough values for a chain in amorphous HfO2)")
print(f"hopping, box width: {hop_eV:.2f} eV, {width_eV:.2f} eV")
print(f"site spacing, film thickness: {spacing_nm:.2f} nm, {film_nm:.1f} nm")
print(f"variance s2: {s2:.5f}")
print(f"xi, standard second order: {xi_standard:.2f} nm")
print(f"xi, band-centre closed form: {xi_centre:.2f} nm")
print(f"xi, exact phase map at this W: {xi_map:.2f} nm")
print(f"xi, direct recursion of chains: {xi_chain:.2f} nm")
print(f"mean cos(4 theta), map and chains: {cos4_map:.4f}, {cos4_chain:.4f}")
print("NEGLECTED EFFECTS")
print(f"finite-W change of xi: {100 * (xi_map / xi_centre - 1):.2f} %")
print(f"xi with {100 * hop_rms:.0f} % rms hopping spread: {xi_hop:.1f} nm")
print(f"xi of two coupled chains: {xi_ladder:.0f} nm")
print(f"half-width of energy window: {1000 * half_window_eV:.1f} meV")
print(f"thermal energy at {temperature_K:.0f} K: {1000 * thermal_eV:.1f} meV")
print(f"part of phase effect left after thermal average: {surviving:.2f}")
print(f"energy step per site at {field_MV_cm:.0f} MV/cm: "
      f"{1000 * step_eV:.1f} meV")
print(f"sites from centre to window half-width: {sites_to_leave:.1f}")
print(f"distance from band centre to band edge in field: {nm_to_edge:.1f} nm")
print(f"Boltzmann factor, band edge to centre: {occupation:.1e}")
print(f"film thickness over xi (map): {film_nm / xi_map:.3f}")
print("no test failed")
```

Running it gives:

```
GENERAL RESULTS (coefficient = xi W^2/t^2, xi in sites)
closed-form coefficient: 105.045
uniform-phase coefficient, map at W/t=0.1: 96.018
closed form over 96: 1.0942
gamma/s2, closed form: 0.11424
gamma/s2, uniform phase: 0.12500
K(1/2), E(1/2): 1.85407, 1.35064
mean cos(4 theta), weak limit: -0.08611
mean cos(4 theta), map at W/t=0.1: -0.08609
mean cos(2 theta), map at W/t=0.1: 0.00008
density maximum/minimum, map at W/t=0.1: 1.4142
coefficient from map at W/t=1.0: 104.165
coefficient from map at W/t=0.5: 104.817
coefficient from map at W/t=0.2: 105.008
coefficient from map at W/t=0.1: 105.036
coefficient extrapolated to W=0: 105.045
coefficient, two-valued disorder: 104.999
E/t=0.7, W/t=0.2: map 84.19, standard 84.24
E/t=1.0, W/t=0.2: map 71.95, standard 72.00
E/(s2 t)=0.75: mean cos(4 theta) map -0.06736, recursion -0.06743
E/(s2 t)=1.50: mean cos(4 theta) map -0.04103, recursion -0.04109
E/(s2 t)=3.00: mean cos(4 theta) map -0.01621, recursion -0.01630
E/(s2 t)=6.00: mean cos(4 theta) map -0.00473, recursion -0.00485
half-width of window, E/(s2 t): 1.432
EXAMPLE (rough values for a chain in amorphous HfO2)
hopping, box width: 0.50 eV, 0.50 eV
site spacing, film thickness: 0.35 nm, 5.0 nm
variance s2: 0.08333
xi, standard second order: 33.60 nm
xi, band-centre closed form: 36.77 nm
xi, exact phase map at this W: 36.46 nm
xi, direct recursion of chains: 36.49 nm
mean cos(4 theta), map and chains: -0.0848, -0.0841
NEGLECTED EFFECTS
finite-W change of xi: -0.84 %
xi with 10 % rms hopping spread: 22.6 nm
xi of two coupled chains: 41 nm
half-width of energy window: 59.7 meV
thermal energy at 300 K: 25.9 meV
part of phase effect left after thermal average: 0.75
energy step per site at 1 MV/cm: 35.0 meV
sites from centre to window half-width: 1.7
distance from band centre to band edge in field: 10.0 nm
Boltzmann factor, band edge to centre: 1.6e-17
film thickness over xi (map): 0.137
no test failed
```
